# Free-induction decay time from the donor resonance linewidth in natural silicon: a program that tests the result

```python
"""Free-induction decay of a Gaussian donor spin resonance line.

Result under test: an absorption line with full width at half maximum
width_T (tesla) gives a signal exp(-(t/T)^2), where
    T = 4 sqrt(ln 2) hbar / (g mu_B width_T).
width_eV is the full width in energy, sigma_eV its standard deviation.
Shifts are static during the decay; the ideal pulse is infinitely short.
Donor parameters are rough typical values for phosphorus in natural silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar

pc = const.physical_constants
mu_B = pc["Bohr magneton in eV/T"][0]
hbar = const.hbar / const.e
k_B = const.k / const.e

# Inputs
width_T = 0.25e-3
g = 2.0
hyperfine_eV = 4.9e-7
field_T = 0.35
temperature_K = 5.0
donors_per_cm3 = 1e15
echo_time_s = 0.2e-3
pulse_s = 10e-9
si29_fraction = 0.047
si29_splitting_eV_per_T = 3.5e-8
lattice_nm = 0.543
envelope_radius_nm = 2.0
valley_fraction = 0.85

# Derived formulas
width_eV = g * mu_B * width_T
sigma_eV = width_eV / (2 * np.sqrt(2 * np.log(2)))
T = 4 * np.sqrt(np.log(2)) * hbar / width_eV

# Width of a normal distribution found from its half-height point
half_point = brentq(lambda x: np.exp(-x**2 / 2) - 0.5, 0, 3)
assert abs(2 * half_point * sigma_eV / width_eV - 1) < 1e-10


# Signal by quadrature over the field profile, defined by its half width
def profile(b):
    return 2.0 ** (-(2 * b / width_T) ** 2)


def signal(t):
    def scaled(u, phase):
        return profile(u * width_T) * np.cos(phase * u)
    phase = g * mu_B * width_T * t / hbar
    top = quad(scaled, -5, 5, args=(phase,), epsabs=1e-12, limit=200)[0]
    norm = quad(scaled, -5, 5, args=(0.0,), epsabs=1e-12, limit=200)[0]
    return top / norm


T_numeric = brentq(lambda t: signal(t) - np.exp(-1), 1e-9, 300e-9,
                   xtol=1e-16)
assert abs(T_numeric / T - 1) < 1e-6
sample_times = np.array([25e-9, 50e-9, 100e-9, 150e-9])
sample_signal = np.array([signal(t) for t in sample_times])
assert np.allclose(sample_signal, np.exp(-(sample_times / T)**2), atol=1e-8)

# The same time in atomic units, where mu_B = 1/2 and hbar = 1
width_au = width_T / pc["atomic unit of mag. flux density"][0]
T_au = 8 * np.sqrt(np.log(2)) / (g * width_au)
assert abs(T_au * pc["atomic unit of time"][0] / T_numeric - 1) < 1e-6

# Common misreadings of the width
T_lorentz = 2 * hbar / width_eV
lorentz_signal = 2 * quad(lambda x: (0.5 / np.pi) / (x**2 + 0.25),
                          0, np.inf, weight="cos",
                          wvar=width_eV * T_lorentz / hbar)[0]
assert abs(lorentz_signal - np.exp(-1)) < 1e-6
steepest = minimize_scalar(lambda x: -x * np.exp(-x**2 / 2),
                           bounds=(0.1, 3), method="bounded",
                           options={"xatol": 1e-9}).x
assert abs(2 * steepest - 2) < 1e-5
T_derivative = np.sqrt(2) * hbar / (width_eV / 2)
T_sigma_mistake = np.sqrt(2) * hbar / width_eV
T_h_mistake = 2 * np.pi * T

# Electron coupled to the phosphorus nucleus: slope of transition energy
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.array([[1, 0], [0, -1]]) / 2
contact = sum(np.kron(s, s) for s in (sx, sy, sz))


def transitions(B):
    H = g * mu_B * B * np.kron(sz, np.eye(2)) + hyperfine_eV * contact
    E = np.linalg.eigvalsh(H)
    return np.array([E[3] - E[0], E[2] - E[1]])


step = 1e-3
slopes = (transitions(field_T + step)
          - transitions(field_T - step)) / (2 * step)
slope_error = np.max(np.abs(slopes / (g * mu_B) - 1))
assert slope_error < 1e-3
line_gap_eV = abs(np.diff(transitions(field_T))[0])
line_gap_T = line_gap_eV / (g * mu_B)
assert line_gap_T > 10 * width_T

# Discrete silicon nuclei: diamond lattice, coordinates in quarter cells
radius_nm = 4.0
n_max = int(radius_nm / (lattice_nm / 4)) + 1
axis = np.arange(-n_max, n_max + 1)
grid = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
total = grid.sum(axis=1)
even = np.all(grid % 2 == 0, axis=1) & (total % 4 == 0)
odd = np.all(grid % 2 == 1, axis=1) & (total % 4 == 3)
distance = np.linalg.norm(grid, axis=1) * lattice_nm / 4
keep = (even | odd) & (distance > 0) & (distance < radius_nm)
sites, distance = grid[keep], distance[keep]
expected = 8 / lattice_nm**3 * 4 * np.pi * radius_nm**3 / 3
assert abs(len(sites) / expected - 1) < 0.03
valley = np.cos(valley_fraction * np.pi / 2 * sites).mean(axis=1)**2
shift = np.exp(-2 * distance / envelope_radius_nm) * valley
# Unit variance: only the shape of the line is studied here
shift /= np.sqrt(si29_fraction * np.sum(shift**2))


def bath_signal(t):
    return np.prod(1 - si29_fraction + si29_fraction * np.cos(shift * t))


# Random occupations and spin directions against the product formula
rng = np.random.default_rng(7)
offsets = []
for _ in range(50):
    u = rng.random((200, len(shift)), dtype=np.float32)
    spins = ((u < si29_fraction / 2).astype(np.float32)
             - (u > 1 - si29_fraction / 2).astype(np.float32))
    offsets.append(spins @ shift.astype(np.float32))
offsets = np.concatenate(offsets)
for t in (0.7, 1.4, 2.1):
    # statistical error of 10000 samples is below 0.008
    assert abs(np.mean(np.cos(offsets * t)) - bath_signal(t)) < 0.03

bath_times = np.linspace(0, 12, 601)
bath_values = np.array([bath_signal(t) for t in bath_times])
assert abs(bath_values[-1]) < 1e-4


def bath_line(x):
    return trapezoid(bath_values * np.cos(x * bath_times), bath_times)


bath_half = brentq(lambda x: bath_line(x) - bath_line(0) / 2, 0.3, 2.5)
bath_T = brentq(lambda t: bath_signal(t) - np.exp(-1), 0.5, 3)
bath_product = 2 * bath_half * bath_T
gauss_product = width_eV * T_numeric / hbar
shape_change = bath_product / gauss_product - 1
assert abs(shape_change) < 0.15

# Irreversible decay added to the static dephasing
T_with_echo = brentq(lambda t: (t / T)**2 + t / echo_time_s - 1,
                     1e-9, 2 * T, xtol=1e-18)
echo_change = 1 - T_with_echo / T
assert 0 < echo_change < 0.01

# Thermal polarization of silicon nuclei and donor-donor dipolar phase scale
polarization = np.tanh(si29_splitting_eV_per_T * field_T
                       / (2 * k_B * temperature_K))
dipolar_eV = (const.mu_0 / (4 * np.pi) * (g * mu_B * const.e)**2
              * donors_per_cm3 * 1e6 / const.e)
dipolar_phase = dipolar_eV * T / hbar
assert polarization < 0.01 and dipolar_phase < 0.01

# Finite pulse: rotate a spin along z about the tilted effective field
rabi = np.pi / (2 * pulse_s)


def after_pulse(detuning):
    rate = np.sqrt(rabi**2 + detuning**2)
    angle = rate * pulse_s
    m_x = rabi * detuning / rate**2 * (1 - np.cos(angle))
    m_y = -rabi / rate * np.sin(angle)
    return m_x + 1j * m_y


detunings = np.linspace(-7, 7, 4001) * sigma_eV / hbar
weights = np.exp(-(detunings * hbar / sigma_eV)**2 / 2)
weights /= weights.sum()
start = weights * after_pulse(detunings)


def pulse_signal(t):
    return abs(np.sum(start * np.exp(1j * detunings * t)))


T_pulse = brentq(lambda t: pulse_signal(t) / pulse_signal(0) - np.exp(-1),
                 1e-9, 2 * T)
assert 0.8 * T < T_pulse < T
other_line = abs(after_pulse(line_gap_eV / hbar))

print(f"Line width (FWHM): {width_T*1e3:.2f} mT")
print(f"Electron g factor (rough): {g:.1f}")
print(f"Bohr magneton: {mu_B:.5e} eV/T")
print(f"Reduced Planck constant: {hbar:.5e} eV s")
print(f"Energy width W: {width_eV:.4e} eV")
print(f"Standard deviation sigma: {sigma_eV:.4e} eV")
print(f"W / sigma: {width_eV/sigma_eV:.4f}")
print(f"W T / hbar: {gauss_product:.4f}")
print(f"1/e time, formula: {T*1e9:.2f} ns")
print(f"1/e time, quadrature: {T_numeric*1e9:.2f} ns")
print(f"1/e time in atomic units: {T_au:.4e} a.u.")
for t, s in zip(sample_times, sample_signal):
    print(f"Signal at {t*1e9:.0f} ns: {s:.4f}")
print(f"If line were Lorentzian: {T_lorentz*1e9:.1f} ns")
print(f"If W is mistaken for sigma: {T_sigma_mistake*1e9:.1f} ns")
print(f"If width is derivative peak-to-peak: {T_derivative*1e9:.1f} ns")
print(f"If h is used for hbar: {T_h_mistake*1e9:.0f} ns")
print(f"Hyperfine constant (rough): {hyperfine_eV:.1e} eV")
print(f"Static field (rough): {field_T:.2f} T")
print(f"Hyperfine line separation: {line_gap_T*1e3:.2f} mT")
print(f"Relative slope change by hyperfine: {slope_error:.1e}")
print(f"Si-29 fraction (rough): {si29_fraction:.3f}")
print(f"Lattice constant (rough): {lattice_nm:.3f} nm")
print(f"Envelope radius (rough): {envelope_radius_nm:.1f} nm")
print(f"Valley position / zone edge (rough): {valley_fraction:.2f}")
print(f"Lattice model radius: {radius_nm:.1f} nm")
print(f"Silicon sites in lattice model: {len(sites)}")
print(f"Lattice model, width times 1/e time: {bath_product:.4f}")
print(f"Lattice model, change of 1/e time at fixed width: {100*shape_change:.2f} %")
print(f"Echo decay time (rough): {echo_time_s*1e3:.1f} ms")
print(f"Relative shortening by echo decay: {echo_change:.1e}")
print(f"Temperature: {temperature_K:.1f} K")
print(f"Si-29 polarization: {polarization:.1e}")
print(f"Donor density: {donors_per_cm3:.0e} cm^-3")
print(f"Donor-donor dipolar phase scale in T: {dipolar_phase:.1e} rad")
print(f"Pulse length: {pulse_s*1e9:.0f} ns")
print(f"1/e time from end of pulse: {T_pulse*1e9:.1f} ns")
print(f"Other line, transverse amplitude per spin: {other_line:.2f}")
print("checks complete")
```

It prints:

```
Line width (FWHM): 0.25 mT
Electron g factor (rough): 2.0
Bohr magneton: 5.78838e-05 eV/T
Reduced Planck constant: 6.58212e-16 eV s
Energy width W: 2.8942e-08 eV
Standard deviation sigma: 1.2290e-08 eV
W / sigma: 2.3548
W T / hbar: 3.3302
1/e time, formula: 75.74 ns
1/e time, quadrature: 75.74 ns
1/e time in atomic units: 3.1311e+09 a.u.
Signal at 25 ns: 0.8968
Signal at 50 ns: 0.6467
Signal at 100 ns: 0.1749
Signal at 150 ns: 0.0198
If line were Lorentzian: 45.5 ns
If W is mistaken for sigma: 32.2 ns
If width is derivative peak-to-peak: 64.3 ns
If h is used for hbar: 476 ns
Hyperfine constant (rough): 4.9e-07 eV
Static field (rough): 0.35 T
Hyperfine line separation: 4.23 mT
Relative slope change by hyperfine: 3.7e-05
Si-29 fraction (rough): 0.047
Lattice constant (rough): 0.543 nm
Envelope radius (rough): 2.0 nm
Valley position / zone edge (rough): 0.85
Lattice model radius: 4.0 nm
Silicon sites in lattice model: 13406
Lattice model, width times 1/e time: 3.3043
Lattice model, change of 1/e time at fixed width: -0.78 %
Echo decay time (rough): 0.2 ms
Relative shortening by echo decay: 1.9e-04
Temperature: 5.0 K
Si-29 polarization: 1.4e-05
Donor density: 1e+15 cm^-3
Donor-donor dipolar phase scale in T: 2.5e-05 rad
Pulse length: 10 ns
1/e time from end of pulse: 69.6 ns
Other line, transverse amplitude per spin: 0.25
checks complete
```
